# Langevin recombination from mutual Coulomb drift into a capture sphere: a numerical check

```python
"""Langevin recombination of electrons and holes.

Result under test: k_L = e (mu_n + mu_p) / eps, where k n p is the number of
recombinations per volume and time. It does not depend on the capture radius a
for pure drift. With diffusion but no field k = k_L / (1 - exp(-r_c/a)), where
r_c = e^2/(4 pi eps kB T) is the Coulomb radius. In an applied field F the
radius drops out of pure drift while a < r_F = sqrt(e/(4 pi eps F)); with
diffusion as well, a must lie well below both r_F and r_c.
mu_n, mu_p: mobilities; eps: permittivity; n, p: carrier densities.
"""
import numpy as np
from scipy.constants import e, epsilon_0, k as kB, pi
from scipy.integrate import quad, solve_ivp
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

# Round inputs, rough regime of an organic light-emitting layer (SI)
eps_r, temperature = 3.0, 300.0
mu_n, mu_p = 1e-9, 1e-8
capture_radius = 1e-9
density = 1e21
thickness = 100e-9
field = 5e7
hop_length = 1e-9
site_density = 1e27
disorder_eV = 0.1
activation_eV = 0.3
warm_temperature = 350.0

eps = eps_r * epsilon_0
mu = mu_n + mu_p
thermal_voltage = kB * temperature / e
k_L = e * mu / eps
r_c = e / (4 * pi * eps * thermal_voltage)
r_F = np.sqrt(e / (4 * pi * eps * field))
diffusion = mu * thermal_voltage


def fall_time(start, stop):
    """Time (s) for two separately moving carriers to meet at distance stop."""
    coulomb = e / (4 * pi * eps) * 1e18      # (nm^3/ns) per (m^2/Vs)

    def motion(t, x):
        gap = x[1] - x[0]                    # hole minus electron, nm
        pull = coulomb * gap / abs(gap)**3
        return [mu_n * pull, -mu_p * pull]

    def contact(t, x):
        return x[1] - x[0] - stop * 1e9
    contact.terminal = True
    run = solve_ivp(motion, (0, 1e6), [0.0, start * 1e9], events=contact,
                    rtol=1e-9, atol=1e-10)
    return run.t_events[0][0] * 1e-9


# Pure drift: volume emptied per time, for several starts and capture radii
drift_rates = []
for start in (15e-9, 40e-9):
    for stop in (0.5e-9, 1e-9, 3e-9):
        volume = 4 * pi / 3 * (start**3 - stop**3)
        drift_rates.append(volume / fall_time(start, stop))
drift_rates = np.array(drift_rates)
assert np.allclose(drift_rates, k_L, rtol=1e-5)


def critical_impact(a):
    """Largest captured impact parameter; lengths in r_F, speed in mu F."""
    def motion(t, y):
        cube = (y[0]**2 + y[1]**2)**1.5
        return [-y[0] / cube, 1 - y[1] / cube]

    def hit(t, y):
        return np.hypot(y[0], y[1]) - a

    def leave(t, y):
        return y[1] - 8.0
    hit.terminal = leave.terminal = True
    low, high = 0.5, 4.0
    for _ in range(13):
        middle = (low + high) / 2
        run = solve_ivp(motion, (0, 200), [middle, -30.0],
                        events=(hit, leave), rtol=1e-7, atol=1e-9,
                        max_step=0.1)
        if len(run.t_events[0]):
            low = middle
        else:
            high = middle
    return (low + high) / 2


# Applied field: small spheres share one cross-section, a large one does not
small_radii = (capture_radius / r_F, 0.7)
small_impacts = [critical_impact(a) for a in small_radii]
assert np.allclose(small_impacts, 2.0, atol=3e-3)
large_a = 2.0
large_impact = critical_impact(large_a)
q = 1 / large_a**2
assert abs(large_impact - large_a * (1 + q)) < 3e-3
large_ratio = large_impact**2 / 4
assert abs(large_ratio - (1 + q)**2 / (4 * q)) < 5e-3


def sink_ratio(a, outer, f=0.0, screening=np.inf, nr=400, nc=1):
    """k/k_L from the steady drift-diffusion equation by finite volumes.

    Lengths in r_c; f = e F r_c/(kB T). Density 0 at a and 1 at outer.
    Fluxes are divided by 2 pi D r_c; cells in log(r) and cos(theta).
    """
    rf = np.geomspace(a, outer, nr + 1)
    h = np.log(outer / a) / nr
    c = np.linspace(-1, 1, nc + 1)
    dc = 2 / nc
    cell = np.arange(nr * nc).reshape(nr, nc)
    pull = (1 + rf / screening) * np.exp(-rf / screening)
    q_r = (-pull[:, None] * dc
           + f * rf[:, None]**2 * (c[1:]**2 - c[:-1]**2) / 2)
    g_r = np.repeat((rf * dc / h)[:, None], nc, axis=1)
    sin2 = 1 - c[1:-1]**2
    q_c = f * np.diff(rf**2)[:, None] / 2 * sin2
    g_c = np.diff(rf)[:, None] / dc * sin2
    left = np.concatenate([cell[:-1].ravel(), cell[:, :-1].ravel()])
    right = np.concatenate([cell[1:].ravel(), cell[:, 1:].ravel()])
    drift = np.concatenate([q_r[1:-1].ravel(), q_c.ravel()])
    spread = np.concatenate([g_r[1:-1].ravel(), g_c.ravel()])
    from_left, from_right = drift / 2 + spread, drift / 2 - spread
    rows = np.concatenate([left, left, right, right, cell[0], cell[-1]])
    cols = np.concatenate([left, right, left, right, cell[0], cell[-1]])
    values = np.concatenate([from_left, from_right, -from_left, -from_right,
                             2 * g_r[0], 2 * g_r[-1]])
    source = np.zeros(nr * nc)
    source[cell[-1]] = 2 * g_r[-1] - q_r[-1]
    matrix = coo_matrix((values, (rows, cols)),
                        shape=(nr * nc, nr * nc)).tocsc()
    solution = spsolve(matrix, source)
    return np.sum(2 * g_r[0] * solution[cell[0]]) / 2


def diffusion_factor(a_over_rc):
    return 1 / (1 - np.exp(-1 / a_over_rc))


# Diffusion without field: closed form against the finite-volume solution
test_radii = (0.1, 0.5, 2.0)
numeric_factors = [sink_ratio(a, 1000.0) for a in test_radii]
closed_factors = [diffusion_factor(a) for a in test_radii]
assert np.allclose(numeric_factors, closed_factors, rtol=3e-3)

# Large sphere: diffusion-limited value 4 pi D a
wide = 50.0
assert abs(diffusion_factor(wide) / wide - 1) < 0.02

# Field and diffusion together, for the example
field_strength = field * r_c / thermal_voltage
combined = sink_ratio(capture_radius / r_c, 2.0, field_strength,
                      nr=240, nc=60)
assert abs(combined - 1) < 0.01

# Static screening: integral formula against the finite-volume solution
debye = np.sqrt(eps * thermal_voltage / (2 * e * density))
lam = debye / r_c
resistance = quad(lambda u: np.exp(-u * np.exp(-1 / (u * lam))),
                  0, r_c / capture_radius, limit=200)[0]
screened = 1 / resistance
screened_numeric = sink_ratio(capture_radius / r_c, 1000.0, screening=lam)
assert abs(screened_numeric / screened - 1) < 5e-3

# Density and field of an isolated layer decay in step
tau = eps / (e * density * mu)
measured_k = drift_rates.mean()
decay = solve_ivp(lambda s, y: [-measured_k * density * tau * y[0]**2,
                                -y[0] * y[1]],
                  (0, 3), [1.0, 1.0], t_eval=[1.0, 3.0],
                  rtol=1e-9, atol=1e-11)
assert np.allclose(decay.y[0], decay.y[1], rtol=1e-4)
assert np.allclose(decay.y[0], [1 / 2, 1 / 4], rtol=1e-4)

# Sizes of neglected effects. hop_gain holds for symmetric hop rates
# exp(+-x/2), x = hop_drop; with constant downhill rates and uphill rates
# reduced by exp(-x) the mobility falls instead.
linear_radius = np.sqrt(r_c * hop_length)
hop_drop = field * hop_length / thermal_voltage
hop_gain = np.sinh(hop_drop / 2) / (hop_drop / 2)
warm_gain = np.exp(activation_eV * e / kB
                   * (1 / temperature - 1 / warm_temperature))
pair_field = e / (4 * pi * eps * capture_radius**2)
drift_current = e * density * mu * field
recombination_current = e * k_L * density**2 * thickness


def show(label, value, unit="", style=".3g"):
    print(f"{label}: {value:{style}} {unit}".rstrip())


show("relative permittivity", eps_r)
show("temperature", temperature, "K")
show("electron mobility", mu_n * 1e4, "cm2/Vs")
show("hole mobility", mu_p * 1e4, "cm2/Vs")
show("capture radius a", capture_radius * 1e9, "nm")
show("electron density = hole density", density * 1e-6, "cm^-3")
show("layer thickness", thickness * 1e9, "nm")
show("applied field", field * 1e-8, "MV/cm")
show("thermal voltage", thermal_voltage * 1e3, "mV", ".4g")
show("relative diffusion coefficient D", diffusion * 1e4, "cm2/s")
show("Langevin coefficient k_L", k_L * 1e6, "cm^3/s", ".4g")
show("Langevin coefficient k_L", k_L, "m^3/s", ".4g")
show("two-particle runs, smallest k", drift_rates.min() * 1e6,
     "cm^3/s", ".6g")
show("two-particle runs, largest k", drift_rates.max() * 1e6,
     "cm^3/s", ".6g")
show("fall time from 15 nm to a", fall_time(15e-9, capture_radius) * 1e9,
     "ns", ".4g")
show("Coulomb radius r_c", r_c * 1e9, "nm", ".4g")
show("field radius r_F", r_F * 1e9, "nm", ".4g")
show("capture impact parameter 2 r_F", 2 * r_F * 1e9, "nm", ".4g")
for a, b in zip(small_radii, small_impacts):
    print(f"trajectories, a/r_F = {a:.3f}: b/r_F = {b:.3f}")
print(f"trajectories, a/r_F = {large_a:.3f}: b/r_F = {large_impact:.3f}, "
      f"k/k_L = {large_ratio:.3f}")
for a, x, y in zip(test_radii, numeric_factors, closed_factors):
    print(f"diffusion, a/r_c = {a:.1f}: k/k_L numeric {x:.4f}, "
          f"formula {y:.4f}")
show("diffusion excess k/k_L - 1 at a, no field",
     1 / np.expm1(r_c / capture_radius), "", ".2e")
show("k/k_L at a with field and diffusion", combined, "", ".3f")
show("lifetime 1/(k_L n) = dielectric time", tau * 1e6, "us", ".4g")
print(f"after one dielectric time: density ratio {decay.y[0, 0]:.4f}, "
      f"field ratio {decay.y[1, 0]:.4f}")
show("hole transit time", thickness / (mu_p * field) * 1e6, "us")
show("electron transit time", thickness / (mu_n * field) * 1e6, "us")
show("drift current density", drift_current * 0.1, "mA/cm2")
show("recombination current density", recombination_current * 0.1, "mA/cm2")
show("mean carrier spacing n^(-1/3)", density**(-1 / 3) * 1e9, "nm")
show("Debye length", debye * 1e9, "nm")
show("k/k_L with full static screening, no field", screened, "", ".3f")
show("same, finite-volume solution", screened_numeric, "", ".3f")
show("pair field at a", pair_field * 1e-8, "MV/cm")
show("hop length", hop_length * 1e9, "nm")
show("radius where pair field drops kB T per hop", linear_radius * 1e9, "nm")
show("k/k_L if mobility inside it were infinite, no field",
     diffusion_factor(linear_radius / r_c), "", ".4f")
show("applied-field energy per hop / kB T", hop_drop)
show("hopping mobility gain at applied field, symmetric hop rates", hop_gain)
show("k/k_L if tunnelling widened a to 3 nm, no field",
     diffusion_factor(3e-9 / r_c), "", ".4f")
show("filled fraction of sites", density / site_density)
show("distance where electrode image force equals applied force",
     r_F / 2 * 1e9, "nm")
show("energetic disorder assumed", disorder_eV, "eV")
show("radius where pair energy equals disorder",
     e / (4 * pi * eps * disorder_eV) * 1e9, "nm")
show("mobility activation energy assumed", activation_eV, "eV")
show("warmer temperature of use", warm_temperature, "K")
show("gain of mobility and k_L at that temperature", warm_gain)
print("all tests passed")
```

It prints:

```
relative permittivity: 3
temperature: 300 K
electron mobility: 1e-05 cm2/Vs
hole mobility: 0.0001 cm2/Vs
capture radius a: 1 nm
electron density = hole density: 1e+15 cm^-3
layer thickness: 100 nm
applied field: 0.5 MV/cm
thermal voltage: 25.85 mV
relative diffusion coefficient D: 2.84e-06 cm2/s
Langevin coefficient k_L: 6.635e-11 cm^3/s
Langevin coefficient k_L: 6.635e-17 m^3/s
two-particle runs, smallest k: 6.63488e-11 cm^3/s
two-particle runs, largest k: 6.63488e-11 cm^3/s
fall time from 15 nm to a: 213 ns
Coulomb radius r_c: 18.57 nm
field radius r_F: 3.098 nm
capture impact parameter 2 r_F: 6.197 nm
trajectories, a/r_F = 0.323: b/r_F = 1.999
trajectories, a/r_F = 0.700: b/r_F = 1.999
trajectories, a/r_F = 2.000: b/r_F = 2.498, k/k_L = 1.561
diffusion, a/r_c = 0.1: k/k_L numeric 1.0000, formula 1.0000
diffusion, a/r_c = 0.5: k/k_L numeric 1.1566, formula 1.1565
diffusion, a/r_c = 2.0: k/k_L numeric 2.5453, formula 2.5415
diffusion excess k/k_L - 1 at a, no field: 8.64e-09
k/k_L at a with field and diffusion: 1.000
lifetime 1/(k_L n) = dielectric time: 15.07 us
after one dielectric time: density ratio 0.5000, field ratio 0.5000
hole transit time: 0.2 us
electron transit time: 2 us
drift current density: 8.81 mA/cm2
recombination current density: 0.106 mA/cm2
mean carrier spacing n^(-1/3): 100 nm
Debye length: 46.3 nm
k/k_L with full static screening, no field: 0.760
same, finite-volume solution: 0.760
pair field at a: 4.8 MV/cm
hop length: 1 nm
radius where pair field drops kB T per hop: 4.31 nm
k/k_L if mobility inside it were infinite, no field: 1.0136
applied-field energy per hop / kB T: 1.93
hopping mobility gain at applied field, symmetric hop rates: 1.16
k/k_L if tunnelling widened a to 3 nm, no field: 1.0021
filled fraction of sites: 1e-06
distance where electrode image force equals applied force: 1.55 nm
energetic disorder assumed: 0.1 eV
radius where pair energy equals disorder: 4.8 nm
mobility activation energy assumed: 0.3 eV
warmer temperature of use: 350 K
gain of mobility and k_L at that temperature: 5.25
all tests passed
```
